**Peak nuclear stopping and projectile mass**

For a screened Coulomb potential $V=(k/r)\Phi(r/a)$, the peak nuclear stopping cross-section is $4\pi ak\,s_{\max}M_1/(M_1+M_2)$, where $M_1$ and $M_2$ are the projectile and target masses, $k$ is the Coulomb strength, $a$ the screening length and $s_{\max}$ the mass-independent maximum of the reduced stopping. The program integrates Newton's equations for both atoms in the laboratory frame and asserts that the resulting peaks agree with this law for three projectile masses on phosphorus. It also asserts the head-on energy fraction, the mass slope and optimum mass at a fixed energy of 100 eV, and the equal-mass optimum for hard spheres. For InP, it asserts that the compound peak rises over seven projectile masses from 10 to 300 u. At the charge of silicon, the peak on phosphorus rises from 4.12 to 8.44 and 13.4 eV nm² for masses of 10, 30.974 and 120 u, although the head-on fraction is largest at the middle mass. For silicon of 28 u in InP, the output also estimates electronic stopping, the change in peak height with one alternative potential and screening length, the effect of finite atomic spacing, the thermal energy of the target atoms and the critical channelling angle for a ⟨100⟩ indium row.

## Numerical verification

```python
"""
Result under test: for a screened Coulomb potential V = (k/r) phi(r/a), the peak
over energy of the nuclear stopping cross-section is
    S_peak = 4 pi a k s_max M1/(M1+M2),
so at fixed Z1, Z2, M2 it rises with projectile mass M1, although the head-on
energy fraction gamma = 4 M1 M2/(M1+M2)^2 is largest at M1 = M2.
Symbols: k = Z1 Z2 e^2/(4 pi eps0), a = screening length, E = laboratory energy,
eps = a E M2/(k (M1+M2)) = reduced energy, s(eps) = reduced stopping,
p = d ln s / d ln eps, b = impact parameter, x = b/a.
Units: eV, nm, u (time unit nm sqrt(u/eV)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9      # nm
TF = (9 * np.pi**2 / 128) ** (1 / 3)
ZBL = [(0.18175, 3.19980), (0.50986, 0.94229),
       (0.28022, 0.40290), (0.02817, 0.20162)]
MOLIERE = [(0.35, 0.3), (0.55, 1.2), (0.10, 6.0)]
Z_SI, Z_P, Z_IN = 14, 15, 49
M_P, M_IN = 30.974, 114.818
LATTICE = 0.587                                              # nm, InP, rough
DENSITY = 4 / LATTICE**3                                     # per species, nm^-3
ANGLE_T, ANGLE_W = np.polynomial.legendre.leggauss(120)
X_T, X_W = np.polynomial.legendre.leggauss(90)


def pair(z2):
    """Coulomb strength k (eV nm) and universal screening length a (nm)."""
    return Z_SI * z2 * COULOMB, TF * BOHR / (Z_SI**0.23 + z2**0.23)


def screening(x, terms):
    return sum(c * np.exp(-d * x) for c, d in terms)


def deflection(eps, x, terms):
    """Centre-of-mass deflection angle from the scattering integral."""
    low = x.copy()
    high = 0.5 * (1 / eps + np.sqrt(1 / eps**2 + 4 * x**2))
    for _ in range(80):
        mid = 0.5 * (low + high)
        outside = mid**2 - mid * screening(mid, terms) / eps - x**2 > 0
        high = np.where(outside, mid, high)
        low = np.where(outside, low, mid)
    r0 = (0.5 * (low + high))[:, None]
    w = np.pi / 4 * (ANGLE_T + 1)
    u = np.sin(w)[None, :]
    f = 1 - u * screening(r0 / u, terms) / (r0 * eps) - (x[:, None] * u / r0)**2
    integral = (np.cos(w) / np.sqrt(f)) @ (ANGLE_W * np.pi / 4)
    return np.pi - 2 * x / r0[:, 0] * integral


def reduced(eps, terms=ZBL, x_min=1e-5, x_max=80.0):
    half = 0.5 * np.log(x_max / x_min)
    x = np.exp(np.log(x_min) + half * (X_T + 1))
    angle = deflection(eps, x, terms)
    return 2 * eps * half * np.sum(X_W * x**2 * np.sin(angle / 2)**2)


def log_slope(eps):
    h = 0.02
    return np.log(reduced(eps * np.exp(h)) / reduced(eps * np.exp(-h))) / (2 * h)


def reduced_energy(energy, m1, m2, z2):
    k, a = pair(z2)
    return a * energy * m2 / (k * (m1 + m2))


def stopping(energy, m1, m2, z2):
    k, a = pair(z2)
    return (4 * np.pi * a * k * m1 / (m1 + m2)
            * reduced(reduced_energy(energy, m1, m2, z2)))


def peak_of_reduced(terms):
    res = minimize_scalar(lambda y: -reduced(np.exp(y), terms),
                          bounds=(np.log(0.03), np.log(3)), method="bounded",
                          options={"xatol": 1e-5})
    return np.exp(res.x), -res.fun


def transfer(energy, m1, m2, z2, b):
    """Target recoil energy from Newton's equations of both atoms in the lab."""
    k, a = pair(z2)
    n = len(b)
    speed = np.sqrt(2 * energy / m1)
    start = np.zeros((8, n))           # x1 y1 x2 y2 vx1 vy1 vx2 vy2
    start[0], start[1], start[4] = -60 * a, b, speed

    def motion(_, flat):
        q = flat.reshape(8, n)
        dx, dy = q[0] - q[2], q[1] - q[3]
        r = np.sqrt(dx**2 + dy**2)
        force_over_r = np.zeros(n)
        for c, d in ZBL:
            force_over_r += c * np.exp(-d * r / a) * (1 / r + d / a)
        force_over_r *= k / r**2
        fx, fy = force_over_r * dx, force_over_r * dy
        return np.concatenate([q[4], q[5], q[6], q[7],
                               fx / m1, fy / m1, -fx / m2, -fy / m2])

    sol = solve_ivp(motion, (0, 120 * a / speed), start.ravel(),
                    method="DOP853", rtol=1e-8, atol=1e-10, t_eval=None)
    end = sol.y[:, -1].reshape(8, n)
    return 0.5 * m2 * (end[6]**2 + end[7]**2)


B_T, B_W = np.polynomial.legendre.leggauss(32)


def stopping_from_motion(energy, m1, m2, z2):
    t = 0.5 * (B_T + 1)
    b_max = 30 * pair(z2)[1]
    b = b_max * t**2
    recoil = transfer(energy, m1, m2, z2, b)
    return np.sum(0.5 * B_W * 2 * b_max * t * 2 * np.pi * b * recoil)


def gamma(m1, m2):
    return 4 * m1 * m2 / (m1 + m2)**2


# Shape of the reduced stopping: one maximum, and both limits
scan = np.array([reduced(e) for e in np.geomspace(1e-4, 100, 50)])
turns = np.sum(np.diff(np.sign(np.diff(scan))) != 0)
assert turns == 1 and scan[0] < 0.1 * scan.max() and scan[-1] < 0.1 * scan.max()
log_gain = 800 * reduced(400.0) - 400 * reduced(200.0)
assert abs(log_gain - np.log(2)) < 0.03   # finite-energy corrections remain
eps_p, s_max = peak_of_reduced(ZBL)
k_p, a_p = pair(Z_P)
k_in, a_in = pair(Z_IN)
print(f"k: Si-P {k_p:.1f}, Si-In {k_in:.1f} eV nm")
print(f"a: Si-P {a_p:.5f}, Si-In {a_in:.5f} nm")
print(f"masses: P {M_P}, In {M_IN} u")
print(f"reduced peak: eps_p {eps_p:.3f}, s_max {s_max:.4f}")
print(f"2 eps s, gain from eps 200 to 400: {log_gain:.4f}; ln 2 {np.log(2):.4f}")

# Peak stopping on P: equations of motion against the mass law
energies = np.geomspace(4e3, 8e4, 7)
centre = np.log(energies).mean()
fine = np.linspace(np.log(energies[0]), np.log(energies[-1]), 4001) - centre
print("Si charge on P: M1 (u), gamma, E_p (keV), gamma E_p (keV),")
print("  S_peak formula, S_peak from motion (eV nm2)")
motion_peaks = []
for m1 in (10.0, M_P, 120.0):
    head_on = transfer(2e4, m1, M_P, Z_P, np.array([0.0]))[0] / 2e4
    assert abs(head_on - gamma(m1, M_P)) < 1e-5
    values = [stopping_from_motion(e, m1, M_P, Z_P) for e in energies]
    curve = np.polyval(np.polyfit(np.log(energies) - centre, values, 6), fine)
    top = np.argmax(curve)
    e_motion = np.exp(fine[top] + centre)
    e_p = eps_p * k_p * (m1 + M_P) / (a_p * M_P)
    law = 4 * np.pi * a_p * k_p * s_max * m1 / (m1 + M_P)
    assert abs(curve[top] / law - 1) < 3e-3      # interpolation in energy
    assert abs(e_motion / e_p - 1) < 0.06        # flat maximum
    motion_peaks.append(curve[top])
    g = gamma(m1, M_P)
    print(f"  {m1:.3f}  {g:.4f}  {e_p/1e3:.2f}  {g*e_p/1e3:.2f}"
          f"  {law:.3f}  {curve[top]:.3f}")
assert motion_peaks[0] < motion_peaks[1] < motion_peaks[2]
limit = 4 * np.pi * a_p * k_p * s_max
print(f"heavy-projectile limit on P: {limit:.3f} eV nm2")

# Fixed energy: slope in mass from the motion, and the optimum mass
e_low, m_test = 100.0, 100.0
up = stopping_from_motion(e_low, 1.05 * m_test, M_P, Z_P)
down = stopping_from_motion(e_low, 0.95 * m_test, M_P, Z_P)
slope_motion = np.log(up / down) / np.log(1.05 / 0.95)
p_test = log_slope(reduced_energy(e_low, m_test, M_P, Z_P))
slope_law = (M_P - p_test * m_test) / (m_test + M_P)
assert abs(slope_motion - slope_law) < 0.005 and slope_motion < 0
best = minimize_scalar(lambda m: -stopping(e_low, m, M_P, Z_P),
                       bounds=(10, 300), method="bounded").x
p_best = log_slope(reduced_energy(e_low, best, M_P, Z_P))
assert abs(p_best * best / M_P - 1) < 0.01
print(f"fixed E {e_low:.0f} eV on P, M1 {m_test:.0f} u: p {p_test:.3f}")
print(f"  dlnS/dlnM1: formula {slope_law:.4f}, motion {slope_motion:.4f}")
print(f"  optimum M1 {best:.1f} u, p there {p_best:.3f}")

# Hard spheres: average recoil over the disk, from the normal impulse
mass_grid = M_P * np.linspace(0.5, 2.0, 31)
b_rel = 0.5 * (B_T + 1)
mean_fraction = []
for m1 in mass_grid:
    v = np.sqrt(2 / m1)
    impulse = 2 * m1 * M_P / (m1 + M_P) * v * np.sqrt(1 - b_rel**2)
    mean_fraction.append(np.sum(0.5 * B_W * 2 * b_rel * impulse**2 / (2 * M_P)))
hard_best = mass_grid[np.argmax(mean_fraction)]
assert abs(hard_best - M_P) < 1e-6
assert np.allclose(mean_fraction, gamma(mass_grid, M_P) / 2, rtol=1e-8)
print(f"hard spheres: optimum M1 {hard_best:.3f} u,"
      f" mean fraction {max(mean_fraction):.4f}")


def loss_inp(energy, m1):
    """Nuclear energy loss in InP, eV/nm."""
    return DENSITY * (stopping(energy, m1, M_P, Z_P)
                      + stopping(energy, m1, M_IN, Z_IN))


def peak_inp(m1):
    res = minimize_scalar(lambda y: -loss_inp(np.exp(y), m1),
                          bounds=(np.log(2e3), np.log(1e6)), method="bounded",
                          options={"xatol": 1e-4})
    return np.exp(res.x), -res.fun


# Compound target
compound = {m: peak_inp(m) for m in (10, 28, 29, 30, 60, 120, 300)}
assert np.all(np.diff([v[1] for v in compound.values()]) > 0)
for m1, (e_top, _) in compound.items():
    assert log_slope(reduced_energy(e_top, m1, M_P, Z_P)) < 0
    assert log_slope(reduced_energy(e_top, m1, M_IN, Z_IN)) > 0
print(f"InP: lattice constant {LATTICE} nm, {DENSITY:.2f} atoms/nm3 per species")
print("Si in InP: M1 (u), gamma on P, S_peak on P, on In (eV nm2),")
print("  InP peak loss (eV/nm), at E (keV)")
for m1 in (28, 29, 30):
    on_p = 4 * np.pi * a_p * k_p * s_max * m1 / (m1 + M_P)
    on_in = 4 * np.pi * a_in * k_in * s_max * m1 / (m1 + M_IN)
    e_top, loss = compound[m1]
    print(f"  {m1}  {gamma(m1, M_P):.5f}  {on_p:.3f}  {on_in:.3f}"
          f"  {loss:.1f}  {e_top/1e3:.1f}")
gain_p = 30 / (30 + M_P) / (28 / (28 + M_P)) - 1
gain_in = 30 / (30 + M_IN) / (28 / (28 + M_IN)) - 1
gain_all = compound[30][1] / compound[28][1] - 1
print(f"peak gain 28 to 30 u: P {100*gain_p:.2f}, In {100*gain_in:.2f},"
      f" InP {100*gain_all:.2f} %")
print(f"InP peak loss at M1 10, 120, 300 u: {compound[10][1]:.1f},"
      f" {compound[120][1]:.1f}, {compound[300][1]:.1f} eV/nm")


def electronic_inp(energy, m1):
    """Lindhard-Scharff electronic energy loss in InP, eV/nm."""
    v = np.sqrt(2 * energy * const.e / (m1 * const.atomic_mass))
    v_ratio = v / (const.alpha * const.c)
    total = sum(Z_SI**(7 / 6) * z / (Z_SI**(2 / 3) + z**(2 / 3))**1.5
                for z in (Z_P, Z_IN))
    return DENSITY * 8 * np.pi * COULOMB * BOHR * total * v_ratio


# Size of what the model leaves out, for the 28 u ion
e_top, loss = compound[28]
print("Neglected effects, 28 u ion:")
for label, energy in (("peak", e_top), ("100 keV", 1e5)):
    print(f"  {label}: nuclear {loss_inp(energy, 28):.1f},"
          f" electronic {electronic_inp(energy, 28):.1f} eV/nm")
eps_m, s_m = peak_of_reduced(MOLIERE)
for name, z2, a in (("P", Z_P, a_p), ("In", Z_IN, a_in)):
    a_firsov = TF * BOHR / (Z_SI**0.5 + z2**0.5)**(2 / 3)
    change = a_firsov * s_m / (a * s_max) - 1
    print(f"  Moliere-Firsov instead, peak on {name}: {100*change:+.1f} %")
b_cell = (2 * DENSITY)**(-1 / 3) / np.sqrt(np.pi)
for name, m2, z2, a in (("P", M_P, Z_P, a_p), ("In", M_IN, Z_IN, a_in)):
    eps = reduced_energy(e_top, 28, m2, z2)
    far = reduced(eps, x_min=b_cell / a) / reduced(eps)
    print(f"  share from b > {b_cell:.3f} nm on {name}: {100*far:.3f} %")
thermal = 1.5 * const.k * 300 / const.e
print(f"  target thermal energy at 300 K: {thermal:.4f} eV")
psi_1 = np.sqrt(2 * k_in / (e_top * LATTICE))
psi_low = np.sqrt(np.sqrt(3) * a_in * psi_1 / (np.sqrt(2) * LATTICE))
assert psi_1 > a_in / LATTICE      # low-energy form of the critical angle
print(f"  channelling critical angle, <100> In row: {np.degrees(psi_low):.1f} deg")
print("OK")
```

Output:

```
k: Si-P 302.4, Si-In 987.8 eV nm
a: Si-P 0.01267, Si-In 0.01094 nm
masses: P 30.974, In 114.818 u
reduced peak: eps_p 0.312, s_max 0.3506
2 eps s, gain from eps 200 to 400: 0.7036; ln 2 0.6931
Si charge on P: M1 (u), gamma, E_p (keV), gamma E_p (keV),
  S_peak formula, S_peak from motion (eV nm2)
  10.000  0.7380  9.86  7.28  4.118  4.118
  30.974  1.0000  14.91  14.91  8.437  8.437
  120.000  0.6523  36.33  23.70  13.413  13.413
heavy-projectile limit on P: 16.875 eV nm2
fixed E 100 eV on P, M1 100 u: p 0.540
  dlnS/dlnM1: formula -0.1756, motion -0.1752
  optimum M1 59.5 u, p there 0.521
hard spheres: optimum M1 30.974 u, mean fraction 0.5000
InP: lattice constant 0.587 nm, 19.78 atoms/nm3 per species
Si in InP: M1 (u), gamma on P, S_peak on P, on In (eV nm2),
  InP peak loss (eV/nm), at E (keV)
  28  0.99746  8.012  9.335  337.3  22.8
  29  0.99892  8.160  9.601  345.5  23.1
  30  0.99974  8.303  9.864  353.5  23.4
peak gain 28 to 30 u: P 3.63, In 5.66, InP 4.80 %
InP peak loss at M1 10, 120, 300 u: 152.8, 743.4, 982.4 eV/nm
Neglected effects, 28 u ion:
  peak: nuclear 337.3, electronic 141.3 eV/nm
  100 keV: nuclear 281.4, electronic 296.2 eV/nm
  Moliere-Firsov instead, peak on P: +3.7 %
  Moliere-Firsov instead, peak on In: -4.6 %
  share from b > 0.166 nm on P: 0.003 %
  share from b > 0.166 nm on In: 0.002 %
  target thermal energy at 300 K: 0.0388 eV
  channelling critical angle, <100> In row: 5.4 deg
OK
```
